# Canonical orthogonalization: integral errors, near-linear dependence and the discard threshold

A restricted Hartree-Fock calculation on the beryllium atom in 26 Gaussian functions gives an energy of \(-14.57238\) hartree. Add to the converged Fock matrix a random symmetric error of typical size \(10^{-5}\) hartree per element, diagonalize once, and evaluate the energy of the resulting orbitals with the correct integrals. Averaged over 40 random errors, the energy is 292 hartree too high. If seven combinations of the basis functions are first thrown away, the same 40 errors leave a mean excess of \(8.3\times10^{-5}\) hartree. A smaller basis, which must be the poorer one in a perfect calculation, is here better by more than six orders of magnitude.

The basis consists of normalized \(s\) functions whose exponents start at \(0.04\) bohr\(^{-2}\) and grow by factors of 1.5. Functions of \(s\) type suffice for the spherical configuration \(1s^22s^2\), but this set is not complete: adding tighter functions lowers the energy by about \(6\times10^{-4}\) hartree, to \(-14.5730\). That is more than any truncation loss below, all of which are measured from the 26-function minimum. Neighbouring functions are so alike that some of their combinations nearly vanish. The explanation lies in what orthogonalization does to those combinations.

## The scheme that keeps everything

Let the \(m\) basis functions be real, with overlap matrix \(S\). For \(N\) electrons in doubly occupied orbitals with coefficient columns \(c_i\), the density matrix and the Fock matrix are

\[
D=2\sum_i^{\rm occ}c_ic_i^T,\qquad F=h+G[D],
\]
\[
G[D]_{\mu\nu}=\sum_{\lambda\sigma}D_{\lambda\sigma}\left[(\mu\nu|\lambda\sigma)-\tfrac12(\mu\lambda|\nu\sigma)\right].
\]

Here \(h\) holds the kinetic and nuclear-attraction integrals. The Roothaan-Hall equations are \(FC=SCe\), with \(C^TSC=1\) and \(e\) the diagonal matrix of orbital energies.

Diagonalize the overlap, \(S=UsU^T\), with eigenvectors \(u_k\) and eigenvalues \(s_1\le s_2\le\dots\), all positive. Canonical orthogonalization uses

\[
X=Us^{-1/2},\qquad X^TSX=s^{-1/2}U^TUsU^TUs^{-1/2}=1 .
\]

Put \(C=XC'\) into the equations and multiply by \(X^T\) from the left:

\[
X^TFX\,C'=X^TSX\,C'e\quad\Longrightarrow\quad F'C'=C'e,\qquad F'=X^TFX .
\]

This is an ordinary symmetric eigenvalue problem. Its \(k\)th basis vector has the coefficients \(u_k/\sqrt{s_k}\). The combination with coefficients \(u_k\) has squared norm \(u_k^TSu_k=s_k\), so a small \(s_k\) means a function that is almost zero, and the factor \(s_k^{-1/2}\) magnifies it to unit norm. In the example \(s_1=1.37\times10^{-8}\), and the magnification is about 8500.

An error \(\delta F\) is magnified with it, once from each side:

\[
\delta F'_{kl}=\frac{u_k^T\,\delta F\,u_l}{\sqrt{s_ks_l}} .
\]

The true matrix elements contain the same denominators, but there the numerators are small as well, because nearly cancelling functions produce nearly cancelling integrals. An error need not share that cancellation.

Since the largest singular value of \(X\) is \(s_1^{-1/2}\), the spectral norms obey

\[
\|\delta F'\|\le\|X\|^2\|\delta F\|=\frac{\|\delta F\|}{s_1}.
\]

By Weyl's inequality no eigenvalue of \(F'\), in ascending order, moves by more than \(\|\delta F'\|\). This is a worst case. For a typical size, let the elements of \(\delta F\) be independent Gaussian variables with zero mean, variance \(\sigma^2\) off the diagonal and \(2\sigma^2\) on it. For any vectors \(a\) and \(b\),

\[
a^T\delta F\,b=\sum_\mu a_\mu b_\mu\,\delta F_{\mu\mu}+\sum_{\mu<\nu}(a_\mu b_\nu+a_\nu b_\mu)\,\delta F_{\mu\nu},
\]

and its variance is

\[
2\sigma^2\sum_\mu a_\mu^2b_\mu^2+\frac{\sigma^2}{2}\sum_{\mu\ne\nu}(a_\mu b_\nu+a_\nu b_\mu)^2 .
\]

Extending the second sum to \(\mu=\nu\) adds \(\frac{\sigma^2}{2}\sum_\mu4a_\mu^2b_\mu^2\), which is the first term. The variance is therefore the full double sum alone:

\[
\operatorname{var}(a^T\delta F\,b)=\sigma^2\left[|a|^2|b|^2+(a\cdot b)^2\right].
\tag{1}
\]

With \(a=u_k/\sqrt{s_k}\) and \(b=u_l/\sqrt{s_l}\), the rms error of \(F'_{kl}\) is \(\sigma/\sqrt{s_ks_l}\) for \(k\ne l\) and \(\sqrt2\,\sigma/s_k\) for \(k=l\). For \(\sigma=10^{-5}\) hartree, the element \(F'_{11}\) has an rms error of

\[
\sqrt2\times\frac{10^{-5}}{1.37\times10^{-8}}\approx1.03\times10^3\ \text{hartree},
\]

while its correct value is 578 hartree.

## How integral errors reach the Fock matrix

Suppose every element of \(h\) and every two-electron integral is wrong by at most \(\eta\), in hartree. At fixed density, the two terms of \(G\) contribute at most \(\eta\) and \(\eta/2\) per density element, so

\[
|\delta F_{\mu\nu}|\le\eta\left(1+\tfrac32\sum_{\lambda\sigma}|D_{\lambda\sigma}|\right).
\]

The density can itself be large when basis functions nearly cancel. It is positive semidefinite, hence \(|D_{\lambda\sigma}|\le\sqrt{D_{\lambda\lambda}D_{\sigma\sigma}}\), and the Cauchy-Schwarz inequality gives

\[
\sum_{\lambda\sigma}|D_{\lambda\sigma}|\le\Big(\sum_\lambda\sqrt{D_{\lambda\lambda}}\Big)^2\le m\,{\rm Tr}\,D .
\]

Moreover \(N={\rm Tr}\,DS=2\sum_ic_i^TSc_i\ge s_1\,{\rm Tr}\,D\). Together, \(\sum|D|\le mN/s_1\). In the worst case the density thus supplies a second factor \(1/s_1\), in addition to the one from \(X\).

The example is far from that worst case. The bound on \(\sum|D|\) is \(26\times4/(1.37\times10^{-8})\approx7.6\times10^9\), whereas the converged density has \(\sum|D|=50.6\). Now round all elements of \(h\) and all two-electron integrals to seven decimals, so that \(\eta=5\times10^{-8}\) hartree. At the converged density this gives \(\|\delta F\|=1.2\times10^{-6}\) hartree, which looks harmless, but \(\|\delta F'\|=12\) hartree. The norm bound would have allowed \(1.23\times10^{-6}/(1.37\times10^{-8})\approx90\) hartree. A large \(\|\delta F'\|\) does not by itself spoil the occupied orbitals: reconverging from this density with the rounded integrals changes the energy by only about \(2\times10^{-7}\) hartree.

## Why first-order theory gives no warning

To first order, an orbital energy shifts by \(\delta e_i=c_i^T\delta F\,c_i\). Equation (1) with \(a=b=c_i\) gives a standard deviation \(\sqrt2\,\sigma|c_i|^2\). Since \(1=c_i^TSc_i\ge s_1|c_i|^2\), the squared coefficient norm could reach \(1/s_1\), but for \(1s\) and \(2s\) it is only 0.78 and 1.27. With \(\sigma=10^{-5}\) hartree the predicted shifts are \(1.1\times10^{-5}\) and \(1.8\times10^{-5}\) hartree. First-order theory sees no danger.

The danger sits in the virtual orbitals. With all vectors kept, \(C=XC'\) and \(C'\) is orthogonal, so

\[
\sum_p|c_p|^2={\rm Tr}\,CC^T={\rm Tr}\,XX^T=\sum_k\frac1{s_k}.
\]

The right side exceeds \(1/s_1=7.3\times10^7\). The two occupied orbitals contribute 2.05, and the virtual orbitals carry the rest.

They enter the energy at second order. Let \(a\) label virtual orbitals. First-order perturbation theory mixes \(c_a\) into \(c_i\) with the coefficient

\[
\theta_{ai}=-\frac{\delta F_{ai}}{e_a-e_i},\qquad \delta F_{ai}=c_a^T\delta F\,c_i .
\]

The energy is \(E[D]={\rm Tr}\,hD+\frac12{\rm Tr}\,DG[D]\). For a density change \(\Delta\), the symmetry \({\rm Tr}\,DG[\Delta]={\rm Tr}\,\Delta G[D]\) gives

\[
E[D+\Delta]-E[D]={\rm Tr}\,F\Delta+\tfrac12{\rm Tr}\,\Delta G[\Delta].
\tag{2}
\]

In the basis of the unperturbed orbitals \(D\) becomes \(2P\), with \(P\) a projector. Write the perturbed projector as \(P+P_1+P_2+\dots\). The first-order part \(P_1\) has only occupied-virtual elements, equal to \(\theta_{ai}\). The condition that the square of the projector equals itself reads, at second order, \(PP_2+P_2P+P_1^2=P_2\). In the occupied block this is \(2P_2+P_1^2=P_2\), so \(P_2=-\theta^T\theta\); in the virtual block it is \(P_2=\theta\theta^T\). Since \(F\) is diagonal in this basis, \(P_1\) does not contribute to \({\rm Tr}\,F\Delta\), and

\[
{\rm Tr}\,F\Delta=2\sum_{ai}(e_a-e_i)\theta_{ai}^2 .
\]

To second order the energy excess after one diagonalization is therefore

\[
\Delta E=2\sum_{ai}\frac{\delta F_{ai}^2}{e_a-e_i}+\tfrac12{\rm Tr}\,D_1G[D_1],
\]
\[
D_1=2\sum_{ai}\theta_{ai}(c_ac_i^T+c_ic_a^T).
\]

By equation (1), the mean of \(\delta F_{ai}^2\) is \(\sigma^2[|c_a|^2|c_i|^2+(c_a\cdot c_i)^2]\). The large \(|c_a|^2\) now appear, tempered by the energy denominators.

The formula holds while the mixing is small. When all overlap eigenvalues below \(10^{-4}\) are discarded and \(\sigma=2\times10^{-6}\) hartree, it gives a mean excess of \(1.777\times10^{-9}\) hartree over six random matrices. Direct diagonalization, averaged over both signs of each matrix to cancel odd orders, gives the same four digits. With all vectors kept, the mean excess at \(\sigma=10^{-9}\) hartree is \(2.0\times10^{-11}\) hartree. Quadratic growth would make this \(2.0\times10^{-7}\) hartree at \(\sigma=10^{-7}\), where these 40 matrices give \(2.7\times10^{-7}\) (a larger sample contains rare failures, as the last section shows), and \(2.0\times10^{-3}\) hartree at \(\sigma=10^{-5}\). The value found is 292 hartree, so something beyond small mixing has happened.

## The intruder

Consider an error aimed at the weakest direction, \(\delta F=-\eta\,u_1u_1^T\), where \(\eta\) now denotes its strength. Because the eigenvectors of \(S\) are orthonormal, it changes one element of \(F'\):

\[
F'_{11}\to F'_{11}-\frac{\eta}{s_1}.
\]

The lowest eigenvalue of a symmetric matrix cannot exceed any of its diagonal elements. A level below the true lowest level \(e_1\) must therefore appear as soon as

\[
\eta>s_1(F'_{11}-e_1).
\]

With \(e_1=-4.73\) hartree, the right side is \(1.368\times10^{-8}\times(578.37+4.73)=7.98\times10^{-6}\) hartree. A level below \(e_1\) is not yet proof of an intruder, since any \(\eta>0\) lowers the \(1s\) level slightly. But the occupied orbitals have a weight of at most \(1.8\times10^{-8}\) in direction 1 (the weight lost at \(\tau=10^{-7}\) below). At the threshold, the \(1s\) orbital and direction 1 therefore both have energies at about \(e_1\) and are coupled by at most \(\sqrt{1.8\times10^{-8}}\times583\approx0.08\) hartree. The variational principle in this two-dimensional space puts two levels below about \(-4.6\) hartree, far under the \(2s\) level at \(-0.31\) hartree, and a larger \(\eta\) only lowers them. The second occupied level is then no longer \(2s\). The condition is thus sufficient, but far from necessary: because direction 1 is coupled to the other directions, the intruder already drops below the \(2s\) level at about one twelfth of this strength, near \(\eta=6.5\times10^{-7}\) hartree.

At twice this strength the diagonal element is \(578.4-2\times583.1=-587.8\) hartree. The lowest eigenvalue is lower still, \(-875\) hartree, because of the couplings, and its eigenvector has 91% of its weight in direction 1. Filling orbitals from the bottom puts two electrons into this function, whose expectation value with the correct Fock matrix is \(-874.6+0.9112\times2\times583.1\approx188\) hartree.

This accounts for the scale of the opening number. A random error with \(\sigma=10^{-5}\) hartree changes \(F'_{11}\) by about \(10^3\) hartree rms, and a downward change of 583 hartree, little more than half a standard deviation, suffices for an intruder. Other weak directions can act in the same way. Since smaller changes are in fact enough, intruders are the rule at this noise level: 39 of the 40 cases fill one, and the remaining case has an excess below \(10^{-4}\) hartree.

## The repair and its price

The remedy is to keep only the eigenvectors with \(s_k>\tau\):

\[
X=U_{\rm keep}\,s_{\rm keep}^{-1/2}.
\]

The columns still satisfy \(X^TSX=1\), and \(F'C'=C'e\) now describes Hartree-Fock theory in the space they span. The amplification is limited to

\[
\|\delta F'\|\le\frac{\|\delta F\|}{s_{\min}^{\rm kept}}<\frac{\|\delta F\|}{\tau}.
\]

The directed error above disappears altogether, since \(X^Tu_1=0\) once \(u_1\) is discarded.

The price is variational. A larger \(\tau\) gives a space contained in the previous one, so the minimum Hartree-Fock energy cannot fall. To see what controls the loss, return to the full basis. From \(C=Us^{-1/2}C'\) follows \(C'=s^{1/2}U^TC\), or

\[
c'_{ki}=\sqrt{s_k}\;u_k^Tc_i .
\]

Let \(d\) contain the discarded rows of the occupied columns of \(C'\), and let \(M=d^Td\). The total weight lost from the occupied orbitals is

\[
{\rm Tr}\,M=\sum_k^{\rm disc}s_k\sum_i(u_k^Tc_i)^2\le\tau\sum_i|c_i|^2 .
\]

Smooth orbitals with modest coefficients hardly use the weak directions. At \(\tau=10^{-6}\) the bound is \(2.05\times10^{-6}\), and the actual lost weight is \(1.9\times10^{-7}\).

Small weight does not by itself mean small energy. Construct a trial state by deleting the discarded rows and orthonormalizing what remains. Let \(o\) be the occupied columns of \(C'\) and \(a=o-d\), with absent rows filled by zeros. Then \(a^Ta=1-M\), and provided this matrix is invertible, the trial density in the orthonormal basis is \(2a(1-M)^{-1}a^T\). Using \(F'o=oe\) and \(d^To=M\), where \(e\) is restricted to the occupied levels,

\[
a^TF'a=e-Me-eM+d^TF'd=(1-M)e+d^TF'd-eM .
\]

Multiply by \(2(1-M)^{-1}\), take the trace and subtract the original value \(2\,{\rm Tr}\,e\). The first term cancels. With equation (2), the trial energy lies above the full-basis energy by

\[
2\,{\rm Tr}\left[(1-M)^{-1}(d^TF'd-eM)\right]+\tfrac12{\rm Tr}\,\Delta G[\Delta],
\]

where \(\Delta\) is the density change in the original basis. The energy minimum in the kept space cannot be higher than this trial energy, so the expression bounds the loss from above.

Now insert \(d_{ki}=\sqrt{s_k}\,u_k^Tc_i\) into the leading term:

\[
(d^TF'd)_{ii}=\sum_{kl}^{\rm disc}(u_k^Tc_i)(u_k^TFu_l)(u_l^Tc_i).
\]

The overlap eigenvalues have cancelled. The cost depends on the Fock elements of the weak combinations and on how far the orbitals use them, and there is no general proportionality to \(\tau\). At \(\tau=10^{-7}\) the bound is \(2.2\times10^{-5}\) hartree for a lost weight of \(1.8\times10^{-8}\), or about 1200 hartree per unit weight. At \(\tau=10^{-2}\) the ratio is about 140 hartree. The actual losses, \(5.5\times10^{-6}\) and \(4.3\times10^{-4}\) hartree, are four to six times smaller than the bounds because the remaining orbital coefficients readjust. Raising the threshold by a factor of \(10^5\) increases the loss by a factor of 78.

## Choosing the threshold

For each \(\tau\) the equations were converged with accurate integrals, a random \(\delta F\) was added, and one diagonalization gave new orbitals. Their energy was evaluated with the correct integrals and compared with the full-basis minimum. The last two columns are means over the same 40 random matrices, scaled by \(\sigma\). All energies are in hartree.

| \(\tau\) | kept | loss | total, \(\sigma=10^{-7}\) | total, \(\sigma=10^{-5}\) |
|---|---|---|---|---|
| 0 | 26 | 0 | 2.7e-7 | 292 |
| 1e-7 | 24 | 5.5e-6 | 5.5e-6 | 27 |
| 1e-6 | 21 | 4.1e-5 | 4.1e-5 | 0.24 |
| 1e-5 | 19 | 8.3e-5 | 8.3e-5 | 8.3e-5 |
| 1e-4 | 16 | 1.8e-4 | 1.8e-4 | 1.8e-4 |
| 1e-3 | 14 | 2.6e-4 | 2.6e-4 | 2.6e-4 |
| 1e-2 | 11 | 4.3e-4 | 4.3e-4 | 4.3e-4 |

For \(\sigma=10^{-7}\) hartree the table seems to favour discarding nothing, since the mildest cut costs twenty times the tabulated noise. Forty matrices are too few for that conclusion: none of them happens to fill an intruder. Among 16000 random matrices at \(\tau=0\), about 3.7% do, which raises the mean excess to about 0.27 hartree while the median stays near \(1.4\times10^{-7}\) hartree. At \(\tau=10^{-7}\) none of 2000 matrices fails and the mean is \(5.5\times10^{-6}\) hartree, so by the mean this is the best grid value. For \(\sigma=10^{-5}\) hartree the grid value with the lowest mean is \(\tau=10^{-5}\), where the excess is almost entirely truncation loss. The two sides of that optimum are unequal. A threshold ten times too large costs another \(10^{-4}\) hartree. One ten times too small costs 0.24 hartree on average, but this mean comes from rare failures: 3 of the 40 cases fill an intruder, with excesses up to 3.6 hartree, while the median excess is only \(4.3\times10^{-5}\) hartree. Such a mean is poorly determined: over 2000 matrices about 3% fail and the mean is 0.10 hartree. The smaller threshold is usually slightly better and occasionally far worse. When the integral error is poorly known, this example favours erring towards the larger threshold.

A sufficient condition for safety follows from Weyl's inequality. Let \(g\) be the gap between the highest occupied and lowest virtual level in the kept space. If

\[
\tau\ge\frac{2\|\delta F\|}{g},
\]

every level moves by less than \(g/2\). Occupied and virtual levels then cannot cross as the error is switched on, and no intruder is filled. The condition is cautious: it assumes that the error is aimed at the weakest kept direction and that its whole effect falls on the two levels next to the gap. In the example \(\sigma=10^{-5}\) hartree corresponds to \(\|\delta F\|\approx10^{-4}\) hartree and \(g\approx0.4\) hartree (a property of this \(s\) basis; it falls to 0.34 when the exponents start at 0.02 bohr\(^{-2}\)), so the condition asks for \(\tau\approx5\times10^{-4}\), fifty times the best grid value.

The design is then as follows. Normalize the basis functions, because rescaling them changes the eigenvalues of \(S\) and with them the meaning of \(\tau\). Estimate \(\|\delta F\|\) from the integral accuracy, for instance by changing that accuracy and comparing Fock matrices at one density. Choose \(\tau\) from the condition above, and repeat the calculation with a smaller threshold. With accurate integrals the energy difference is a lower bound on the truncation loss, not the loss itself: between \(\tau=10^{-3}\) and \(10^{-4}\) it is about \(9\times10^{-5}\) hartree, a third of the loss at \(10^{-3}\). If the loss is unacceptable, more accurate integrals permit a smaller \(\tau\).

Three limits remain. The overlap matrix was assumed accurate: an error \(\delta S\) can shift each \(s_k\) by up to \(\|\delta S\|\), so eigenvalues of that size carry no reliable information. The random experiment is one diagonalization from a converged solution. A self-consistent calculation with wrong integrals feeds the altered density back into \(F\), and its reported energy need not lie above the true minimum, because it minimizes a different energy function. Finally, when the nuclei of a molecule move, an eigenvalue may cross \(\tau\) and change the number of kept vectors, so the energy can jump. Along a potential curve it is safer to fix the retained space by a rule that does not switch between neighbouring geometries.
